Why thermal deconvolution of a charge derivative amplifies noise exponentially

**Question.** The charge held in the subgap states of a thin-film semiconductor is measured as the Fermi level moves through the gap. Its derivative is the density of states, blurred by the thermal edge of the Fermi function. The blurring function is known, so why can't it simply be divided out to reveal structure finer than the blur?

**Answer.**

**What the measurement does**

Let g(E) be the density of states per volume and energy, μ the Fermi level, and τ = k_BT. The states are taken to be in equilibrium at one known temperature, with flat bands across the film. Each state holds at most one electron and fills independently of the others. The density of trapped electrons is

n(μ) = ∫ g(E) f(E−μ) dE, f(x) = 1/(1 + e^(x/τ)).

Only f depends on μ, and ∂f(E−μ)/∂μ = −f′(E−μ). The charge derivative is therefore

D(μ) = dn/dμ = ∫ g(E) h(E−μ) dE, h(x) = −f′(x) = 1/[4τ cosh²(x/2τ)].

The kernel h is even and has unit area, so D is a local average of g. A ripple in g whose period is short compared with the kernel is averaged over many crests and troughs, which nearly cancel. Deconvolution must restore the ripple from what survives the cancellation, and it enlarges the measurement error by the same factor. What matters is how complete the cancellation is.

**How much of a ripple survives**

Define ĝ(s) = ∫ g(E) e^(−isE) dE, where s = 2π/p for a ripple of period p. In the transform of D, put μ = E − x:

D̂(s) = ∫ g(E) e^(−isE) dE ∫ h(x) e^(isx) dx = H(s) ĝ(s).

To find H for s > 0, continue h to complex x. Since f has period 2πiτ, so has h. Integrate h(x)e^(isx) around the rectangle between the real axis and the line Im x = 2πτ. The vertical ends vanish as they move to infinity. On the upper side the exponential carries an extra factor e^(−2πτs), and the direction is reversed, so

H(s) [1 − e^(−2πτs)] = 2πi × (residue at x = iπτ).

Near this pole write x = iπτ + u. Then e^(x/τ) = −e^(u/τ), and

f = 1/(1 − e^(u/τ)) = −τ/u + 1/2 + O(u),
h = −df/du = −τ/u² + regular terms.

The exponential is e^(−πτs)(1 + isu + …), so the coefficient of 1/u in the product is −iτs e^(−πτs). Multiplication by 2πi gives 2πτs e^(−πτs), and hence

H(s) = 2πτs e^(−πτs)/(1 − e^(−2πτs)) = πτs/sinh(πτs).

This is even in s, so it holds for both signs. With a = πτ, its limits are

H ≈ 1 − (as)²/6 for a|s| ≪ 1,
H ≈ 2a|s| e^(−a|s|) for a|s| ≫ 1.

H has no real zero. Noiseless data therefore determine g uniquely: if D̂ vanishes, so does ĝ. The difficulty is not missing information but the unbounded factor 1/H.

**Why the decay is exponential**

The exponent is the distance πτ from the real axis to the nearest pole of the Fermi function. The integration path can be raised to any height y < πτ, which gives a bound proportional to e^(−ys), but it cannot cross the pole without picking up the residue above.

Width alone does not produce this behaviour. The small-s form of H must equal 1 − (variance)s²/2, so the variance of h is a²/3. Compare a two-sided exponential kernel e^(−|x|/b)/(2b) of the same variance, 2b² = a²/3. Integrating its two halves gives

(1/2b)[1/(1/b − is) + 1/(1/b + is)] = 1/(1 + b²s²).

Its cusp at x = 0 preserves fine detail, and its inverse is just g = D − b²D″. At 300 K and a period of 50 meV, this kernel requires an amplification of 18, while the Fermi derivative requires 1326. The two kernels are equally wide, with an rms width of 47 meV. The difference is the smoothness of the thermal one.

**The exact inverse**

The poles also supply an inversion formula. Evaluate n at the complex Fermi level μ + iy, with θ = y/τ < π and x now standing for (E−μ)/τ. Then

Im f = Im [1/(1 + e^x e^(−iθ))] = sin θ/[2(cosh x + cos θ)].

Put θ = π − ε. For small ε this tends to zero except near x = 0, where it becomes ε/(x² + ε²), a peak of area π. So Im f → π δ(x) = πτ δ(E−μ). Since n(μ+iy) − n(μ−iy) = 2i Im n(μ+iy), wherever g is continuous

g(μ) = [n(μ+iπτ) − n(μ−iπτ)]/(2πiτ),

where both values are limits from inside the strip |Im μ| < πτ. For a Gaussian of unit area and standard deviation 0.05 eV, evaluated 0.03 eV from its centre, numerical continuation extrapolated to the edge of the strip gives 6.6644 eV⁻¹. The true value is 6.6645 eV⁻¹.

The formula requires measured charge at complex Fermi levels. A component e^(isμ) of the data, noise included, is multiplied there by e^(−sy) or e^(sy), so a tiny rapid error on the real axis becomes large at distance πτ.

Broad structure needs only a short continuation. Expand 1/H = sinh(as)/(as) = 1 + (as)²/6 + (as)⁴/120 + … and replace s² by −d²/dμ²:

g = D − (a²/6)D″ + (a⁴/120)D⁗ − …

For a Gaussian of standard deviation 0.15 eV at 300 K, D is 4.45 % below g at the centre. One correction reduces the deficit to 0.18 % of g. With noisy data, short periods must be filtered out first, because D″ is a third derivative of the measured charge and strongly amplifies their noise. Broad features survive such a filter, so for them thermal deconvolution is mild. Narrow features would be removed along with the noise.

**Ill-posedness in the strict sense**

A stable inverse would need a constant C with ‖g‖ ≤ C‖D‖ for every change g in the density, where ‖·‖ is the root of the integrated square. Take the packets

g_s(E) = cos(sE) e^(−E²/2w²)

at fixed w. As s grows, their norm tends to a constant, while their spectrum concentrates around ±s. By Parseval's theorem,

‖D‖²/‖g_s‖² ≤ max H² over |k| ≥ s/2, plus the fraction of spectral weight at |k| < s/2.

Both terms tend to zero, so no C exists. With w = 0.3 eV at 300 K, direct convolution gives ‖D‖/‖g_s‖ = 0.063 for a period of 100 meV and 0.00078 for 50 meV. If a background density is everywhere at least some positive multiple of e^(−E²/2w²), a packet of small enough amplitude can be added to it without making the total density negative.

A smoothness bound restores stability, but only weakly. Suppose ‖g′‖ ≤ M, and let the data error have norm δ ≪ aM. Keep wavenumbers up to S. The omitted part of g has norm at most M/S, because s² > S² throughout it. The retained error is at most δ/H(S) ≤ δe^(aS)/(2aS). Choosing S = ln(aM/δ)/(2a) gives

total error ≤ 2aM/ln(aM/δ) + √(aMδ)/ln(aM/δ).

The first term dominates for small δ. This guarantee improves only as the logarithm of the data quality.

**From charge noise to density noise**

Suppose the charge is sampled at spacing Δ in Fermi level, with independent errors of standard deviation σ_n. A ripple A cos(sE) in g gives D = AH cos(sμ). Integration over μ divides by s:

n = A (H/s) sin(sμ) = A [a/sinh(as)] sin(sμ).

Reconstruction therefore multiplies each Fourier component of the charge error by sinh(as)/a. Differentiation contributes a factor s to this, and removal of the thermal blur contributes the exponential.

For N samples over a length L = NΔ, each sine or cosine coefficient of the noise has variance 2σ_n²/N = 2σ_n²Δ/L. Since cos² + sin² = 1, a mode contributes this variance times sinh²(as)/a² at every point. The modes are 2π/L apart, so for a long record their sum becomes (L/2π)∫ds:

σ_g² = (σ_n²Δ/πa²) ∫₀^S sinh²(as) ds.

With sinh²(as) = [cosh(2as) − 1]/2,

σ_g² = (σ_n²Δ/πa²) [sinh(2aS)/(4a) − S/2].

For aS ≫ 1, sinh(2aS) ≈ e^(2aS)/2, and

σ_g ≈ σ_n √(Δ/8πa³) e^(aS).

The sampling must resolve S, which requires S < π/Δ. The formula was tested against a least-squares fit of 40 modes to a periodic 4 eV record at 300 K, sampled every 5 meV. Since an integral replaces a sum over modes, S is placed half a mode spacing above the last mode, at 2π × 40.5/(4 eV). The fit gave σ_g/σ_n = 106.7 eV⁻¹, and the formula gives 106.8 eV⁻¹.

If an error g₀ in the density can be tolerated, set σ_g = g₀ and S = 2π/p. Taking the logarithm gives the finest recoverable period:

p_min ≈ 2π²τ / ln[(g₀/σ_n) √(8πa³/Δ)].

The numerator is 0.510 eV at 300 K, about twenty times k_BT. The logarithm brings the period down, but slowly.

**Numbers for a thin oxide film**

Take a 10 nm film on 100 nm of SiO₂ at 300 K, with 5×10¹⁶ cm⁻³ traps centred 0.4 eV below the conduction edge. The oxide capacitance is 0.0345 μF/cm². A gate-voltage error of 0.1 mV corresponds to a charge error of

0.0345 μF/cm² × 10⁻⁴ V = 3.45×10⁻⁶ μC/cm².

Divided by the elementary charge and the film thickness, this is σ_n = 2.16×10¹³ cm⁻³, or 0.04 % of the trap density. With Δ = 5 meV and the long-record formula, which is only an estimate for a sweep of a few tenths of an eV, reconstruction down to period p gives:

p = 200 meV: 1/H = 2.5, σ_g = 1.6×10¹⁴ cm⁻³ eV⁻¹
p = 100 meV: 1/H = 16, σ_g = 2.2×10¹⁵ cm⁻³ eV⁻¹
p = 50 meV: 1/H = 1.3×10³, σ_g = 3.6×10¹⁷ cm⁻³ eV⁻¹
p = 20 meV: 1/H = 2.4×10⁹, σ_g = 1.6×10²⁴ cm⁻³ eV⁻¹

The last value exceeds by almost six orders of magnitude even the height of the narrow peak considered below, 1.85×10¹⁸ cm⁻³ eV⁻¹.

For a tolerated error g₀ = 10¹⁷ cm⁻³ eV⁻¹, the ratio g₀/σ_n is 4640 and the square root is 1.64. The logarithm is 8.94, so

p_min = 0.510 eV/8.94 = 57 meV.

A charge error a thousand times smaller adds ln 1000 = 6.91 to the logarithm and gives 32 meV. Cooling to 150 K, with σ_n, Δ and g₀ held fixed, also gives 32 meV. In this example, halving the temperature is worth a thousandfold reduction in noise.

Cooling has its own limit, because the traps must still reach equilibrium. With a rough attempt rate of 10¹² s⁻¹, emission from 0.4 eV takes 5 μs at 300 K, 28 s at 150 K and 1.4×10⁸ s at 100 K. At a depth of 0.7 eV it takes 0.6 s at 300 K, but about 3×10¹¹ s at 150 K. The resolution gained by cooling is available only for the shallower states. In a transistor the charge must also arrive along a channel that is depleted at these Fermi levels, and this can be slower than emission. With rough values of 5×10¹⁸ cm⁻³ band-edge states, a mobility of 10 cm²/Vs and a 10 μm channel, the charging time with the Fermi level 0.4 eV below the edge is about 2 ms at 300 K but about 10⁴ s at 150 K, and it grows as the square of the channel length.

**What prior knowledge can and cannot do**

Consider two nonnegative densities with the same area, mean and variance. One is a doublet of Gaussians, each of standard deviation 4 meV, split by 20 meV. The other is a single Gaussian of standard deviation √(4² + 10²) = 10.8 meV. At the centre they differ by a factor of eight: 2.2×10¹⁷ against 1.85×10¹⁸ cm⁻³ eV⁻¹. Yet their charge curves differ by at most 1.0×10¹³ cm⁻³, or 0.48σ_n. Positivity cannot choose between them, since both satisfy it.

The reason lies at small s. With half-splitting c, the doublet carries a factor cos(cs), and the single peak carries e^(−c²s²/2). Their logarithms first differ by −c⁴s⁴/12, so the difference begins at fourth order, and thermal blurring suppresses the large s at which it would become substantial.

Now suppose these are known to be the only two candidates. Let δn be their charge difference and d² = Σ(δn/σ_n)². The more likely candidate is the one with the smaller sum of squared residuals. If the data are the true curve plus errors ε, this choice is wrong when

Σ(δn + ε)² < Σε², that is, Σδn ε < −σ_n²d²/2.

The left side is Gaussian with standard deviation σ_n²d, so the error probability is Φ(−d/2), where Φ is the cumulative normal distribution. For equal prior odds, choosing the more likely candidate gives the lowest average error. Over 101 samples from 0.70 to 0.20 eV below the band edge, d = 1.62 and the error probability is 0.21. In 20,000 simulated measurements the wrong choice was made in 0.206 of cases.

For a 40 meV splitting, compared with its own matched single peak, d = 21.4 and the choice is practically certain. Free-form recovery at a period of 40 meV would still have σ_g ≈ 3.55×10¹⁷ × e^(0.510×(25−20)) ≈ 4.6×10¹⁸ cm⁻³ eV⁻¹. There is no contradiction. A known shape ties the lost short-period components to long-period ones that survive. The decision is then only as good as the assumption that one of the two shapes is right.

**Beside a real device**

The example is loosely modelled on amorphous In-Ga-Zn-O transistors, with rough material parameters. It leaves out interface states, which this charge measurement alone cannot tell from traps inside the film: 10¹¹ cm⁻² eV⁻¹ of them would look like 10¹⁷ cm⁻³ eV⁻¹ in a 10 nm film, as much as the tolerated error. It also leaves out interactions between electrons, which change the kernel. If sites take up electrons only in tightly bound pairs, for instance, 1/H at a period of 50 meV is about 16 instead of 1326. A gate-voltage error of only 0.1 mV is a demanding requirement, and peaks 4 meV wide are a hypothetical resolution test rather than an expected feature of a disordered oxide.

One costly assumption is a perfectly known Fermi level. An independent 0.1 meV error in it adds up to 2.15σ_n where the charge curve is steepest. If this maximum applied everywhere, the total error would grow by √(1 + 2.15²) = 2.4, and p_min would rise from 57 to about 63 meV. For the 20 meV doublet, d falls from 1.62 to 0.87. These figures assume the error does not also enter the charge. If the charge is inferred from the voltage across the oxide, the same 0.1 meV shifts it as well, the added error reaches 3.15σ_n, and d falls to about 0.6.

Band bending with full traps is 4.5 mV for a rough film permittivity of 10. This is small beside 57 meV, but deconvolution amplifies the distortion it causes. For a narrow trap peak, the error in g can exceed the tolerated 10¹⁷ cm⁻³ eV⁻¹ if the Fermi level is measured from the band edge at one film surface rather than from its average over the film. With a surface reference, a comparison of charge curves at the level of σ_n, such as the doublet test, must also include the bending in its model. With the average as reference the first-order shift cancels, and for a narrow peak the remaining charge error is at most about 0.2σ_n. This remainder is systematic, so it still tilts the doublet test: flat-band models then err with probability about 0.14 when the doublet is true and 0.29 when the single peak is true, instead of 0.21 in both cases. The uniform-charge estimate grows as thickness squared, however, and reaches about 72 mV at 40 nm, where the flat-band model fails. Band-edge electrons, estimated from a rough 5×10¹⁸ cm⁻³ effective states, contribute 2.2×10¹⁵ cm⁻³ at the shallow end of the sweep. That is about 100σ_n, so they must be included in g or subtracted accurately. A common spin degeneracy factor shifts the energy scale rigidly by 18 meV and leaves |H| unchanged. A temperature error of 1 K changes 1/H by 3 % at a period of 50 meV. The oxide field due to the trapped charge, 0.023 MV/cm, is far below breakdown, which is roughly 10 MV/cm for good SiO₂.

The remaining values are in the numerical output below.

Numbers as computed

```
temperature 300 K; kT = 0.02585 eV; pi kT = 0.08122 eV
2 pi^2 kT = 0.5103 eV
decay rate of transform from quadrature = 0.08122 eV
rms width of thermal kernel = 0.04689 eV
period 0.200 eV: H = 4.003e-01, 1/H = 2.498e+00, sd of g = 1.63e+14 cm^-3 eV^-1
period 0.100 eV: H = 6.204e-02, 1/H = 1.612e+01, sd of g = 2.16e+15 cm^-3 eV^-1
period 0.050 eV: H = 7.542e-04, 1/H = 1.326e+03, sd of g = 3.55e+17 cm^-3 eV^-1
period 0.020 eV: H = 4.235e-10, 1/H = 2.361e+09, sd of g = 1.58e+24 cm^-3 eV^-1
equal-variance cusp kernel, period 0.05 eV: 1/H = 18.36
continuation: g = 6.66442, true 6.66449 1/eV
broad peak (sd 0.15 eV): raw error -4.45 %, after one correction -0.178 %
packet norm ratios, periods 0.1 and 0.05 eV: 6.348e-02, 7.769e-04
noise gain sd(g)/sigma_n: least squares 106.67, law 106.82 1/eV
film 10 nm, oxide 100 nm, sample step 5 meV
trap density 5.0e+16 cm^-3 at depth 0.40 eV
Fermi-level sweep -0.70 to -0.20 eV, 101 samples
oxide capacitance 0.03453 uF/cm2; gate error 0.10 mV
charge error 3.453e-06 uC/cm2 = 2.155e+13 cm^-3
total trap charge 0.00801 uC/cm2
tolerated error of g: 1.0e+17 cm^-3 eV^-1
finest period at 300 K: 57.1 meV (asymptotic 57.1)
finest period, noise 1000 times lower: 32.2 meV
finest period at 150 K: 32.3 meV
width (sd) of each doublet peak 4.0 meV
20 meV doublet: g at centre 2.19e+17, single 1.85e+18 cm^-3 eV^-1
largest charge difference 1.04e+13 cm^-3 = 0.48 sigma_n
separation d: 20 meV doublet 1.62, 40 meV doublet 21.41
20 meV decision error: formula 0.208, simulated 0.206
neglected Fermi-level error adds up to 4.63e+13 cm^-3 = 2.15 sigma_n
20 meV separation d with independent Fermi-level error: 0.87
band bending, traps full, film permittivity 10: 4.52 mV
band-edge states (rough) 5.0e+18 cm^-3
band-edge charge at trap centre 9.53e+11, at sweep top 2.18e+15 cm^-3
attempt rate (rough) 1.0e+12 1/s
emission time at 0.4 eV: 300 K 5.24e-06 s, 150 K 2.75e+01 s, 100 K 1.44e+08 s
emission time at deepest sweep point, 300 K: 5.75e-01 s
spin degeneracy shift kT ln 2 = 17.9 meV
1 K error changes 1/H at period 0.05 eV by 3.12 %
oxide field from full traps 0.0232 MV/cm
```
